# The two wave equations of the mutual coherence function: test program

```python
"""
Result under test: for a stationary scalar field V(r,t) in free space,
    Gamma(r1,r2,tau) = < conj(V(r1,t)) V(r2,t+tau) >
obeys  Laplacian_1 Gamma = Laplacian_2 Gamma = (1/c^2) d^2 Gamma / d tau^2.
r1, r2: positions; tau: delay; c: speed of light; < >: average over t.
General tests use units with c = 1. The example is the illumination of a
reticle in a 193 nm scanner: a = radius of the filled disk of direction
cosines, k0 = central wavenumber, omega0 = central angular frequency.
"""
import numpy as np
from scipy.constants import c
from scipy.integrate import quad
from scipy.special import j1, jn_zeros

rng = np.random.default_rng(7)


def second_derivative(f, h):
    """Fourth-order central difference of f at zero."""
    return (-f(2*h) + 16*f(h) - 30*f(0.0) + 16*f(-h) - f(-2*h)) / (12*h*h)


def laplacian(f, r, h):
    return sum(second_derivative(lambda d, e=e: f(r + d*e), h)
               for e in np.eye(3))


def complex_normal(*shape):
    return rng.normal(size=shape) + 1j*rng.normal(size=shape)


# ---------- general field: plane waves and a distant point source ----------
FREQ = np.arange(3, 10)
directions = rng.normal(size=(len(FREQ), 4, 3))
directions /= np.linalg.norm(directions, axis=2)[:, :, None]
plane_amp = complex_normal(len(FREQ), 4)
point_amp = 4*complex_normal(len(FREQ))
POINT_SOURCE = np.array([0.0, 0.0, -4.0])


def free_field(r, t):
    plane = np.sum(plane_amp*np.exp(1j*FREQ[:, None]*(directions @ r)), axis=1)
    dist = np.linalg.norm(r - POINT_SOURCE)
    modes = plane + point_amp*np.exp(1j*FREQ*dist)/dist
    return np.exp(-1j*np.outer(t, FREQ)) @ modes


# ---------- field at the flat surface (z = 0) of an absorbing medium -------
N_RESIST = 1.7 + 0.02j
SINES = np.array([0.1, -0.3, 0.5])
layer_amp = complex_normal(len(FREQ), len(SINES))


def layer_field(r, t):
    x, _, z = r
    cos_out = np.sqrt(1 - SINES**2)
    cos_in = np.sqrt(N_RESIST**2 - SINES**2)
    k = FREQ[:, None]
    if z > 0:
        profile = 2*cos_out/(cos_out + cos_in)*np.exp(1j*k*cos_in*z)
    else:
        refl = (cos_out - cos_in)/(cos_out + cos_in)
        profile = np.exp(1j*k*cos_out*z) + refl*np.exp(-1j*k*cos_out*z)
    modes = np.sum(layer_amp*np.exp(1j*k*SINES*x)*profile, axis=1)
    return np.exp(-1j*np.outer(t, FREQ)) @ modes


PERIOD_TIMES = 2*np.pi*np.arange(32)/32
H = 0.005
TAUS = np.array([0.0, 0.31, 0.77, 1.4, 2.3, 3.9])


def correlation(field, r1, r2, tau, times=PERIOD_TIMES):
    return np.mean(np.conj(field(r1, times))*field(r2, times + tau))


def both_sides(field, r1, r2, times=PERIOD_TIMES):
    """Laplacians in r1 and r2 and second tau derivative, for all TAUS."""
    lap1 = np.array([laplacian(
        lambda r: correlation(field, r, r2, s, times), r1, H) for s in TAUS])
    lap2 = np.array([laplacian(
        lambda r: correlation(field, r1, r, s, times), r2, H) for s in TAUS])
    dtt = np.array([second_derivative(
        lambda d: correlation(field, r1, r2, s + d, times), H) for s in TAUS])
    return lap1, lap2, dtt


def mismatch(left, right):
    return np.linalg.norm(left - right)/np.linalg.norm(right)


r1 = np.array([0.3, -0.2, 0.5])
r2 = np.array([-0.4, 0.6, 0.1])
lap1, lap2, dtt = both_sides(free_field, r1, r2)
miss1, miss2 = mismatch(lap1, dtt), mismatch(lap2, dtt)
assert miss1 < 1e-5 and miss2 < 1e-5

# spectral form: Fourier component of the time-averaged correlation
line = 6


def spectral_density(ra, rb):
    values = [correlation(free_field, ra, rb, s) for s in PERIOD_TIMES]
    return np.mean(np.array(values)*np.exp(1j*line*PERIOD_TIMES))


w0 = spectral_density(r1, r2)
helm1 = laplacian(lambda r: spectral_density(r, r2), r1, H)/w0
helm2 = laplacian(lambda r: spectral_density(r1, r), r2, H)/w0
assert abs(helm1 + line**2) < 1e-3 and abs(helm2 + line**2) < 1e-3

# no time average: the correlation depends on both times
t_fixed = np.array([0.9])
snap1, snap2, snap_tt = both_sides(free_field, r1, r2, t_fixed)
snap_miss1, snap_miss2 = mismatch(snap1, snap_tt), mismatch(snap2, snap_tt)
snap_t1 = np.array([second_derivative(
    lambda d: (np.conj(free_field(r1, t_fixed + d))
               * free_field(r2, t_fixed + s))[0], H) for s in TAUS])
snap_miss_t1 = mismatch(snap1, snap_t1)
assert snap_miss1 > 0.1
assert snap_miss2 < 1e-5 and snap_miss_t1 < 1e-5

# first point in the absorber, second point in free space
in1, in2, in_tt = both_sides(layer_field, np.array([0.2, 0.0, 0.3]),
                             np.array([-0.1, 0.0, -0.4]))
ratio_in = np.vdot(in_tt, in1)/np.vdot(in_tt, in_tt)
layer_miss2 = mismatch(in2, in_tt)
assert mismatch(in1, np.conj(N_RESIST**2)*in_tt) < 1e-5
assert layer_miss2 < 1e-5

# intensity is constant in time but its Laplacian does not vanish
intensity = correlation(free_field, r1, r1, 0.0).real
lap_int = laplacian(lambda r: correlation(free_field, r, r, 0.0).real, r1, H)
assert abs(lap_int/intensity) > 0.1

# ---------- example: reticle illumination ----------------------------------
wavelength = 193.4e-9
line_fwhm = 0.3e-12
NA, sigma, reduction = 1.35, 0.8, 4.0
pulse_time, pulses = 50e-9, 40
gas_index = 1.0003
a = sigma*NA/reduction
k0 = 2*np.pi/wavelength
omega0 = c*k0
spread = line_fwhm/wavelength/(2*np.sqrt(2*np.log(2)))  # rms width / omega0
tau_c = np.sqrt(np.pi)/(spread*omega0)

gh_x, gh_w = np.polynomial.hermite.hermgauss(60)
gh_w = gh_w/np.sqrt(np.pi)
offset = np.sqrt(2)*spread*gh_x            # (omega - omega0)/omega0
u = np.linspace(-7, 7, 1401)
envelope = np.exp(-1j*np.sqrt(2)*np.outer(u, gh_x)) @ gh_w
tau_c_num = np.sum(np.abs(envelope)**2)*(u[1] - u[0])/(spread*omega0)
assert abs(tau_c_num/tau_c - 1) < 1e-8

# uniform disk of direction cosines (p,q), with axial cosine m
gl_x, gl_w = np.polynomial.legendre.leggauss(16)
rho = a*np.sqrt((gl_x + 1)/2)
phi = 2*np.pi*np.arange(32)/32
p = np.outer(rho, np.cos(phi)).ravel()
q = np.outer(rho, np.sin(phi)).ravel()
m = np.sqrt(1 - p**2 - q**2)
disk_w = np.repeat(gl_w/2, 32)/32


def reticle_gamma(R, T):
    """Normalized Gamma; R = k0 (r2 - r1), T = omega0 tau."""
    phase = p*R[0] + q*R[1] + m*R[2] - T
    return gh_w @ np.exp(1j*np.outer(1 + offset, phase)) @ disk_w


zero_x = jn_zeros(1, 1)[0]/(k0*a)
at_zero = abs(reticle_gamma(np.array([k0*zero_x, 0, 0]), 0.0))
assert at_zero < 1e-5
sample_x = 200e-9
v = k0*a*sample_x
mu_num = reticle_gamma(np.array([k0*sample_x, 0, 0]), 0.0).real
assert abs(mu_num - 2*j1(v)/v) < 1e-6

origin = np.zeros(3)
curv = [-second_derivative(lambda d, e=e: reticle_gamma(origin + d*e, 0.0),
                           0.05).real for e in np.eye(3)]
assert abs(curv[0] - a*a/4) < 1e-6 and abs(curv[1] - a*a/4) < 1e-6
assert abs(curv[2] - (1 - a*a/2)) < 1e-6 and abs(sum(curv) - 1) < 1e-6

# full equation at one coherence time; rounding of omega0*tau sets tolerance
sample_z = 500e-9
R_s = k0*np.array([sample_x, 0.0, sample_z])
T_c = omega0*tau_c
gamma_s = reticle_gamma(R_s, T_c)
lap_s = laplacian(lambda R: reticle_gamma(R, T_c), R_s, 0.1)
dtt_s = second_derivative(lambda d: reticle_gamma(R_s, T_c + d), 0.1)
example_miss = abs(lap_s/dtt_s - 1)
assert example_miss < 2e-5

# ---------- sizes of neglected effects -------------------------------------
carrier = gh_w*np.exp(-1j*offset*T_c)
mono_error = abs(np.sum(carrier*(2*offset + offset**2)))/abs(np.sum(carrier))
assert abs(mono_error/(2*spread*np.sqrt(np.pi)) - 1) < 1e-4


def growing(t1, t2, w_tp):
    """Two-time correlation, intensity growing as exp(t/Tp), omega0 = 1."""
    return np.exp((t1 + t2)/(2*w_tp) - 1j*(t2 - t1))


test_wtp = 50.0
d1 = second_derivative(lambda d: growing(d, 0.4, test_wtp), 0.02)
d2 = second_derivative(lambda d: growing(0.0, 0.4 + d, test_wtp), 0.02)
assert abs(abs(d1 - d2)/abs(d2)/(2/test_wtp) - 1) < 1e-3
pulse_error = 2/(omega0*pulse_time)

# speckle contrast of the dose from one rectangular pulse, Gaussian light
length = pulse_time/tau_c
variance = 2/length*quad(lambda s: (1 - s/length)*np.exp(-np.pi*s*s), 0, 8)[0]
speckle = np.sqrt(variance)
freq_grid = 2*np.pi*np.fft.fftfreq(1024, 0.25)
noise = complex_normal(4000, 1024)*np.exp(-freq_grid**2/(4*np.pi))
dose = np.mean(np.abs(np.fft.ifft(noise, axis=1)[:, :round(4*length)])**2,
               axis=1)
speckle_sim = dose.std()/dose.mean()
assert abs(speckle_sim/speckle - 1) < 0.06   # sampling error near 1 percent

gas_error = gas_index**2 - 1
cos_edge = np.sqrt(1 - a*a)
overlap = np.dot([cos_edge, 0, -a], [cos_edge, 0, a])
assert abs(overlap - np.cos(2*np.arcsin(a))) < 1e-12

# ---------- printed numbers ------------------------------------------------
print("GENERAL TESTS (c = 1, relative mismatch unless stated)")
print(f"wave equation in r1: {miss1:.1e}")
print(f"wave equation in r2: {miss2:.1e}")
print(f"spectral line tested, angular frequency: {line}")
print(f"Laplacian_1 W / W: {helm1.real:.4f}")
print(f"Laplacian_2 W / W: {helm2.real:.4f}")
print(f"no time average, r1 against tau: {snap_miss1:.2f}")
print(f"no time average, r2 against tau: {snap_miss2:.1e}")
print(f"no time average, r1 against t1: {snap_miss_t1:.1e}")
print(f"absorber index: {N_RESIST:.2f}")
print(f"r1 in absorber, Laplacian_1 / tau derivative: {ratio_in:.4f}")
print(f"r2 outside absorber, mismatch: {layer_miss2:.1e}")
print(f"Laplacian of intensity / intensity: {lap_int/intensity:.2f}")
print("EXAMPLE INPUTS")
print(f"wavelength: {wavelength*1e9:.1f} nm")
print(f"line width (FWHM): {line_fwhm*1e12:.2f} pm")
print(f"NA: {NA:.2f}, sigma: {sigma:.2f}, reduction: {reduction:.0f}")
print(f"pulse length: {pulse_time*1e9:.0f} ns, pulses: {pulses}")
print(f"purge gas index: {gas_index:.4f}")
print("EXAMPLE RESULTS")
print(f"direction-cosine radius a: {a:.4f}")
print(f"wavenumber k0: {k0*1e-9:.5f} rad/nm")
print(f"angular frequency omega0: {omega0:.4e} rad/s")
print(f"rms relative frequency spread: {spread:.3e}")
print(f"coherence time: {tau_c*1e12:.1f} ps")
print(f"coherence length: {c*tau_c*1e3:.1f} mm")
print(f"first coherence zero at reticle: {zero_x*1e9:.1f} nm")
print(f"same length at wafer scale: {zero_x*1e9/reduction:.1f} nm")
print(f"coherence at x = {sample_x*1e9:.0f} nm: {mu_num:.4f}")
print(f"curvature x, units k0^2: {curv[0]:.6f}")
print(f"curvature y, units k0^2: {curv[1]:.6f}")
print(f"curvature z, units k0^2: {curv[2]:.6f}")
print(f"sum of curvatures, units k0^2: {sum(curv):.6f}")
print(f"test point: x {sample_x*1e9:.0f} nm, z {sample_z*1e9:.0f} nm")
print(f"|Gamma| there at one coherence time: {abs(gamma_s):.4f}")
print(f"wave equation mismatch there below 2e-5: {example_miss < 2e-5}")
print("NEGLECTED EFFECTS")
print(f"quasi-monochromatic relative error: {mono_error:.2e}")
print(f"pulse-growth relative error: {pulse_error:.2e}")
print(f"pulse length / coherence time: {length:.1f}")
print(f"speckle contrast, one pulse: {100*speckle:.2f} %")
print(f"speckle contrast, simulated: {100*speckle_sim:.2f} %")
print(f"speckle contrast, all pulses: {100*speckle/np.sqrt(pulses):.2f} %")
print(f"gas correction to 1/c^2: {gas_error:.2e}")
print(f"field-vector overlap of edge rays: {overlap:.4f}")
print(f"overlap lost: {100*(1 - overlap):.1f} %")
print("OK")
```

It prints:

```
GENERAL TESTS (c = 1, relative mismatch unless stated)
wave equation in r1: 9.3e-09
wave equation in r2: 1.3e-08
spectral line tested, angular frequency: 6
Laplacian_1 W / W: -36.0000
Laplacian_2 W / W: -36.0000
no time average, r1 against tau: 1.10
no time average, r2 against tau: 1.6e-08
no time average, r1 against t1: 1.8e-08
absorber index: 1.70+0.02j
r1 in absorber, Laplacian_1 / tau derivative: 2.8896-0.0680j
r2 outside absorber, mismatch: 1.3e-08
Laplacian of intensity / intensity: 17.16
EXAMPLE INPUTS
wavelength: 193.4 nm
line width (FWHM): 0.30 pm
NA: 1.35, sigma: 0.80, reduction: 4
pulse length: 50 ns, pulses: 40
purge gas index: 1.0003
EXAMPLE RESULTS
direction-cosine radius a: 0.2700
wavenumber k0: 0.03249 rad/nm
angular frequency omega0: 9.7397e+15 rad/s
rms relative frequency spread: 6.587e-07
coherence time: 276.3 ps
coherence length: 82.8 mm
first coherence zero at reticle: 436.8 nm
same length at wafer scale: 109.2 nm
coherence at x = 200 nm: 0.6616
curvature x, units k0^2: 0.018225
curvature y, units k0^2: 0.018225
curvature z, units k0^2: 0.963550
sum of curvatures, units k0^2: 1.000000
test point: x 200 nm, z 500 nm
|Gamma| there at one coherence time: 0.1356
wave equation mismatch there below 2e-5: True
NEGLECTED EFFECTS
quasi-monochromatic relative error: 2.34e-06
pulse-growth relative error: 4.11e-09
pulse length / coherence time: 181.0
speckle contrast, one pulse: 7.43 %
speckle contrast, simulated: 7.51 %
speckle contrast, all pulses: 1.17 %
gas correction to 1/c^2: 6.00e-04
field-vector overlap of edge rays: 0.8542
overlap lost: 14.6 %
OK
```
